# Knudsen Diffusivity in a Circular Tube from Cosine-Law Wall Flights: test program

```python
# Result under test: in an infinite circular tube of diameter d with cosine-law
# wall emission, one flight has <z^2> = 2 d^2/3 and mean time d/vbar, so the
# axial diffusivity is D = <z^2>/(2<t>) = d*vbar/3.
# z: axial displacement of a flight, l: its length, vbar = sqrt(8T/(pi m)):
# mean gas speed, T: thermal energy, m: molecular mass.
# Dimensionless parts use d = 1 and vbar = 1; the example uses atomic units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve

rng = np.random.default_rng(12345)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# ---- Flight statistics from the exchange of molecules between wall elements
def wall_kernel(psi, z):
    """Hit probability per unit psi and z, from vectors and surface normals."""
    R = 0.5
    rx, ry = R * np.cos(psi) - R, R * np.sin(psi)
    length = np.sqrt(rx**2 + ry**2 + z**2)
    cos_out = -rx / length
    cos_in = (rx * np.cos(psi) + ry * np.sin(psi)) / length
    return R * cos_out * cos_in / (np.pi * length**2), length


psi, wpsi = gauss(0, 2 * np.pi, 200)
u, wu = gauss(-np.pi / 2, np.pi / 2, 200)
P, U = np.meshgrid(psi, u, indexing="ij")
chord = np.sin(P / 2)
Z = chord * np.tan(U)                       # maps the infinite wall to a box
kern, LEN = wall_kernel(P, Z)
weight = kern * chord / np.cos(U)**2 * np.outer(wpsi, wu)
norm = weight.sum()
mean_l = (weight * LEN).sum()
mean_abs_z = (weight * abs(Z)).sum()
mean_z2 = (weight * Z**2).sum()
assert abs(norm - 1) < 1e-8
assert abs(mean_l - 1) < 1e-8
assert abs(mean_abs_z - 0.5) < 1e-4         # |z| has a kink at z = 0
assert abs(mean_z2 - 2 / 3) < 1e-8


# ---- Chord formula and repeated step after specular reflection, by ray tracing
def trace(point, direction):
    a = direction[0]**2 + direction[1]**2
    b = point[0] * direction[0] + point[1] * direction[1]
    length = -2 * b / a
    return point + length * direction, length


for _ in range(200):
    s2, phi = rng.uniform(0.01, 0.95), rng.uniform(0, 2 * np.pi)
    n = np.array([-np.sqrt(1 - s2), np.sqrt(s2) * np.sin(phi),
                  np.sqrt(s2) * np.cos(phi)])
    start = np.array([0.5, 0.0, 0.0])
    hit, length = trace(start, n)
    assert abs(np.hypot(hit[0], hit[1]) - 0.5) < 1e-10
    sin_alpha = np.hypot(n[0], n[1])
    beta = np.arctan2(n[1], -n[0])
    assert abs(length - np.cos(beta) / sin_alpha) < 1e-9
    normal = np.array([-hit[0], -hit[1], 0.0]) / 0.5
    n2 = n - 2 * np.dot(n, normal) * normal
    hit2, _len2 = trace(hit, n2)
    assert abs((hit2[2] - hit[2]) - hit[2]) < 1e-8


# ---- Displacement density and tail
def density(x):
    return 1 - x * (x**2 + 1.5) / (x**2 + 1)**1.5


def tail(x):
    r = np.sqrt(x**2 + 1)
    return r - x - 0.5 / r


pf, wf = gauss(0, 2 * np.pi, 600)
for x in (0.1, 0.5, 1.0, 5.0):
    assert abs((wall_kernel(pf, x)[0] * wf).sum() - density(x)) < 1e-7
    assert abs(0.5 - quad(density, 0, x)[0] - tail(x)) < 1e-9
assert abs(tail(50.0) * 8 * 50.0**3 - 1) < 0.01
third_growth = 2 * quad(lambda x: x**3 * density(x), 30, 300, limit=200)[0]
assert abs(third_growth / (0.75 * np.log(10)) - 1) < 0.01


def share_beyond(x):
    return 1 - 2 * quad(lambda q: q * q * density(q), 0, x, limit=200)[0] / mean_z2


# ---- Emitted speeds, in units of the most probable gas speed
def speed_moment(k):
    return quad(lambda v: v**k * np.exp(-v * v), 0, np.inf)[0]


gas_mean = speed_moment(3) / speed_moment(2)
emitted_inverse = speed_moment(2) / speed_moment(3)
emitted_mean = speed_moment(4) / speed_moment(3)
assert abs(gas_mean - 2 / np.sqrt(np.pi)) < 1e-8
assert abs(emitted_inverse - np.sqrt(np.pi) / 2) < 1e-8
assert abs(emitted_mean / gas_mean - 3 * np.pi / 8) < 1e-8
D_flights = mean_z2 / (2 * mean_l * emitted_inverse * gas_mean)
assert abs(D_flights - 1 / 3) < 1e-7


# ---- Random walk in real time, with optional exponential dwell on the wall
def walk_diffusivity(t_end, walkers, mean_dwell):
    clock, pos = np.zeros(walkers), np.zeros(walkers)
    while clock.min() < t_end:
        s2 = rng.random(walkers)
        nz = np.sqrt(s2) * np.cos(2 * np.pi * rng.random(walkers))
        length = np.sqrt(1 - s2) / (1 - nz**2)
        v = np.sqrt(np.pi) / 2 * np.sqrt(rng.standard_gamma(2.0, walkers))
        duration = length / v
        part = np.clip((t_end - clock) / duration, 0, 1)
        pos += part * length * nz
        clock += duration
        if mean_dwell > 0:
            clock += mean_dwell * rng.standard_exponential(walkers)
    return np.mean(pos**2) / (2 * t_end)


D_walk = walk_diffusivity(300.0, 40000, 0.0)
D_dwell = walk_diffusivity(300.0, 40000, 1.0)
# Sampling noise and the finite observation time are each of order one percent.
assert abs(3 * D_walk - 1) < 0.06
assert abs(6 * D_dwell - 1) < 0.06


# ---- Velocity autocorrelation from interior points, with free path mfp
def interior_diffusivity(mfp):
    r, wr = gauss(0, 0.5, 70)
    chi, wc = gauss(0, np.pi, 70)
    al, wa = gauss(0, np.pi / 2, 100)
    r, chi, al = r[:, None, None], chi[None, :, None], al[None, None, :]
    w = (8 * r * wr[:, None, None] * wc[None, :, None] / np.pi
         * np.sin(al) * wa[None, None, :])
    s = (-r * np.cos(chi) + np.sqrt(0.25 - (r * np.sin(chi))**2)) / np.sin(al)
    path = s if np.isinf(mfp) else -mfp * np.expm1(-s / mfp)
    return (w * np.cos(al)**2 * path).sum()


def chord_diffusivity(mfp):
    """Same quantity from wall-to-wall chords; log grid near the axis."""
    b, wb = gauss(-np.pi / 2, np.pi / 2, 80)
    q, wq = gauss(0, 22, 300)
    al = np.pi / 2 * np.exp(-q)
    w = 2 / np.pi * np.outer(np.cos(b) * wb, np.sin(al)**2 * al * wq)
    length = np.outer(np.cos(b), 1 / np.sin(al))
    if np.isinf(mfp):
        g = length**2 / 2
    else:
        y = length / mfp
        g = mfp**2 * (y + np.expm1(-y))
    return (w * np.cos(al)**2 * g).sum()


D_interior = interior_diffusivity(np.inf)
assert abs(D_interior - 1 / 3) < 1e-4
assert abs(chord_diffusivity(np.inf) - 1 / 3) < 1e-7
assert abs(interior_diffusivity(3.0) / chord_diffusivity(3.0) - 1) < 1e-3


# ---- Transmission of a finite tube open at both ends
def transmission(L, cells):
    edge = np.linspace(0, L, cells + 1)
    mid = 0.5 * (edge[1:] + edge[:-1])
    x = edge[None, :] - mid[:, None]
    cumulative = np.where(x > 0, 1 - tail(abs(x)), tail(abs(x)))
    matrix = np.eye(cells) - np.diff(cumulative, axis=1)
    exit_far = solve(matrix, tail(L - mid))
    integral = 0.5 * edge * np.sqrt(edge**2 + 1) - 0.5 * edge**2
    from_mouth = 4 * np.diff(integral)
    return 1 - from_mouth.sum() + from_mouth @ exit_far


W100, W200 = transmission(100.0, 2000), transmission(200.0, 2000)
D_flux = 100.0 / (4 * (1 / W200 - 1 / W100))
# The tolerance covers two errors of opposite sign: the grid of 2000 cells raises
# D_flux by about 0.5 %, and end effects, which fall off only as 1/L, lower it
# by about 0.25 %.
assert abs(3 * D_flux - 1) < 0.015

# ---- Sums behind the specular and the reaction estimates
specular = 0.05
k = np.arange(1, 4000)
prob = (1 - specular) * specular**(k - 1.0)
specular_gain = (k**2 * prob).sum() / (k * prob).sum()
assert abs(specular_gain - (1 + specular) / (1 - specular)) < 1e-10
react = 0.01
hits = (k * react * (1 - react)**(k - 1.0)).sum()
assert abs(hits * react - 1) < 1e-8

# ---- Worked example, computed in atomic units
pc = sc.physical_constants
a0, t_au = pc["Bohr radius"][0], pc["atomic unit of time"][0]
Eh = pc["Hartree energy"][0]
d_nm, L_nm, T_K, p_Torr, size_nm = 100.0, 5000.0, 500.0, 0.1, 0.6
mass_u = 26.98 + 3 * 12.01 + 9 * 1.008
m_au = mass_u * sc.atomic_mass / sc.m_e
T_au = sc.k * T_K / Eh
d_au = d_nm * 1e-9 / a0
vbar_au = np.sqrt(8 * T_au / (np.pi * m_au))
D_au = d_au * vbar_au / 3
vbar = vbar_au * a0 / t_au
D_cm2 = D_au * a0**2 / t_au * 1e4
vbar_SI = np.sqrt(8 * sc.k * T_K / (np.pi * mass_u * sc.atomic_mass))
assert abs(vbar / vbar_SI - 1) < 1e-7
flight_s = d_au / vbar_au * t_au
kT_eV = sc.k * T_K / sc.e
aspect = L_nm / d_nm
diff_time = (L_nm * 1e-7)**2 / (2 * D_cm2)

pressure = p_Torr * sc.torr
mfp_nm = sc.k * T_K / (np.sqrt(2) * np.pi * (size_nm * 1e-9)**2 * pressure) * 1e9
collision_loss = 1 - chord_diffusivity(mfp_nm / d_nm) / chord_diffusivity(np.inf)
W_coarse, W = transmission(aspect, 1000), transmission(aspect, 2000)
assert abs(W_coarse / W - 1) < 2e-3
W_long = 4 / (3 * aspect)
attempt = 1e13
equal_eV = kT_eV * np.log(attempt * flight_s)
thermal_nm = sc.h / np.sqrt(2 * np.pi * mass_u * sc.atomic_mass * sc.k * T_K) * 1e9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Tests in units d = 1, vbar = 1")
show("mean flight length", mean_l, "d", 6)
show("mean absolute axial step", mean_abs_z, "d")
show("mean-square axial step", mean_z2, "d^2", 6)
show("emitted mean speed / gas mean speed", emitted_mean / gas_mean)
show("D from flight moments", D_flights, "d vbar", 6)
show("D from interior points", D_interior, "d vbar", 5)
show("D from random walk", D_walk, "d vbar", 3)
show("D from walk with dwell equal to flight time", D_dwell, "d vbar", 3)
show("D from long-tube transmission, coarse grid", D_flux, "d vbar")
show("fraction of flights with |z| > 10 d", 2 * tail(10.0), "", 3)
show("their share of the mean square", 100 * share_beyond(10.0), "%", 3)
show("share of the mean square from |z| > L", 100 * share_beyond(aspect), "%", 3)
print("Example: trimethylaluminium in a deep hole")
show("hole diameter d", d_nm, "nm")
show("hole depth L", L_nm, "nm")
show("aspect ratio L/d", aspect)
show("temperature", T_K, "K")
show("thermal energy", kT_eV, "eV")
show("pressure", p_Torr, "Torr")
show("molecular mass from rounded atomic masses", mass_u, "u")
show("mean gas speed", vbar, "m/s")
show("mean flight time", flight_s * 1e12, "ps")
show("rms axial step", np.sqrt(mean_z2) * d_nm, "nm")
show("diffusivity D", D_cm2, "cm2/s")
show("diffusivity D in atomic units", D_au, "bohr^2 per atomic time")
show("diffusion time L^2/(2D)", diff_time * 1e6, "us", 3)
print("Neglected effects")
show("assumed collision diameter", size_nm, "nm")
show("mean free path", mfp_nm, "nm", 3)
show("Knudsen number", mfp_nm / d_nm, "", 3)
show("loss of D by gas collisions", 100 * collision_loss, "%", 2)
show("simple estimate d / mean free path", 100 * d_nm / mfp_nm, "%", 2)
show("loss of D by molecular size", 100 * size_nm / d_nm, "%", 2)
show("long-tube transmission 4d/(3L)", W_long)
show("transmission with ends, open tube", W)
show("long-tube formula too high by", 100 * (W_long / W - 1), "%", 2)
show("assumed attempt frequency", attempt, "1/s", 2)
for energy in (0.3, 0.5):
    dwell = np.exp(energy / kT_eV) / attempt
    show(f"dwell at adsorption energy {energy} eV", dwell * 1e12, "ps", 3)
    show("  transient D divided by", 1 + dwell / flight_s, "", 3)
show("adsorption energy where dwell = flight time", equal_eV, "eV", 3)
show("assumed specular fraction", specular)
show("  D multiplied by", specular_gain)
show("assumed reaction probability per hit", react)
show("  rms depth before reaction", d_nm * np.sqrt(mean_z2 * hits), "nm", 3)
show("thermal wavelength", thermal_nm, "nm", 2)
print("finished without a failed check")
```

It prints:

```
Tests in units d = 1, vbar = 1
mean flight length: 1 d
mean absolute axial step: 0.5 d
mean-square axial step: 0.666667 d^2
emitted mean speed / gas mean speed: 1.178
D from flight moments: 0.333333 d vbar
D from interior points: 0.33333 d vbar
D from random walk: 0.331 d vbar
D from walk with dwell equal to flight time: 0.165 d vbar
D from long-tube transmission, coarse grid: 0.3341 d vbar
fraction of flights with |z| > 10 d: 0.000248
their share of the mean square: 11.2 %
share of the mean square from |z| > L: 2.25 %
Example: trimethylaluminium in a deep hole
hole diameter d: 100 nm
hole depth L: 5000 nm
aspect ratio L/d: 50
temperature: 500 K
thermal energy: 0.04309 eV
pressure: 0.1 Torr
molecular mass from rounded atomic masses: 72.08 u
mean gas speed: 383.2 m/s
mean flight time: 260.9 ps
rms axial step: 81.65 nm
diffusivity D: 0.1277 cm2/s
diffusivity D in atomic units: 0.1103 bohr^2 per atomic time
diffusion time L^2/(2D): 0.979 us
Neglected effects
assumed collision diameter: 0.6 nm
mean free path: 3.24e+05 nm
Knudsen number: 3.24e+03
loss of D by gas collisions: 0.11 %
simple estimate d / mean free path: 0.031 %
loss of D by molecular size: 0.6 %
long-tube transmission 4d/(3L): 0.02667
transmission with ends, open tube: 0.02528
long-tube formula too high by: 5.5 %
assumed attempt frequency: 1e+13 1/s
dwell at adsorption energy 0.3 eV: 106 ps
  transient D divided by: 1.4
dwell at adsorption energy 0.5 eV: 1.1e+04 ps
  transient D divided by: 43
adsorption energy where dwell = flight time: 0.339 eV
assumed specular fraction: 0.05
  D multiplied by: 1.105
assumed reaction probability per hit: 0.01
  rms depth before reaction: 816 nm
thermal wavelength: 0.0092 nm
finished without a failed check
```
